\section*{Divergence of the donor partition sum and its Planck-Larkin subtraction}

\section{A carrier density that depends on where one stops counting}

Take a lightly doped n-type layer with $N_D=1.0\times10^{16}\,\mathrm{cm^{-3}}$ donors and $N_A=1.0\times10^{15}\,\mathrm{cm^{-3}}$ acceptors at 300 K. Treat each donor as a hydrogen atom with effective mass $0.20\,m_e$ and relative permittivity 9.5, and give every bound level its Boltzmann weight. If levels up to $N=3$ are counted, the electron density is $7.8\times10^{15}\,\mathrm{cm^{-3}}$. With $N=100$ it is $2.9\times10^{13}\,\mathrm{cm^{-3}}$, and with $N=1000$ it is $3.0\times10^{10}\,\mathrm{cm^{-3}}$. Temperature and doping are the same in all three cases.

To see how the bound levels enter, measure energies from the conduction-band edge. An ionized donor has statistical weight 1. A neutral donor holds one electron, with weight $\sum_s e^{(\mu-E_s)/kT}=2\sigma e^{\mu/kT}$, where 2 counts spin and $\sigma$ is the sum of $e^{-E/kT}$ over orbital states. Doubly occupied donors are left out. In a nondegenerate band $n=N_c e^{\mu/kT}$, with $N_c=2(m^*kT/2\pi\hbar^2)^{3/2}$, so
\begin{equation}
\frac{N_0}{N_+}=\frac{2\sigma n}{N_c}=\frac{n}{n_1},\qquad n_1=\frac{N_c}{2\sigma}.
\end{equation}
All acceptors are taken as filled and holes are neglected, so neutrality reads $n+N_A=N_+=N_D/(1+n/n_1)$. Multiplying out,
\begin{equation}
n^2+(N_A+n_1)n-n_1(N_D-N_A)=0 .
\end{equation}
The positive root, written without a difference of nearly equal numbers, is
\begin{equation}
n=\frac{2n_1(N_D-N_A)}{p+\sqrt{p^2+4n_1(N_D-N_A)}},\qquad p=N_A+n_1 .
\label{root}
\end{equation}

The simplest case keeps the ground level alone. The effective Rydberg is $Ry^*=13.606\,\mathrm{eV}\times0.20/9.5^2=30.15$ meV. With $b=Ry^*/kT=1.166$ at 300 K, $\sigma=e^b=3.21$. Since $N_c=2.244\times10^{18}\,\mathrm{cm^{-3}}$, $n_1=3.5\times10^{17}\,\mathrm{cm^{-3}}$, far above the doping, and (\ref{root}) gives $n=8.76\times10^{15}\,\mathrm{cm^{-3}}$. This is close to the limit $n\to N_D-N_A$ for $n_1\to\infty$.

In the opposite limit, $n_1\ll N_A$, the root becomes $n\approx n_1(N_D-N_A)/N_A=9n_1$. For $N=1000$ the sum is $\sigma=3.34\times10^8$, hence $n_1=3.36\times10^9\,\mathrm{cm^{-3}}$ and $n=3.0\times10^{10}\,\mathrm{cm^{-3}}$, the number quoted above. The collapse of $n$ is the growth of $\sigma$.

\section{All levels: the sum diverges}

The levels are $E_n=-Ry^*/n^2$, with $n=1,2,\dots$ now the principal quantum number. For each $n$ the angular momentum runs over $l=0,\dots,n-1$, with $2l+1$ states each:
\begin{equation}
\sum_{l=0}^{n-1}(2l+1)=n(n-1)+n=n^2 .
\end{equation}
Numerical diagonalization of the radial equation finds 14 orbital states for $n\le3$, which is $1+4+9$. The bare sum cut at $N$ is therefore
\begin{equation}
S_N=\sum_{n=1}^N n^2e^{b/n^2}.
\end{equation}
Because $b>0$, each exponential exceeds 1, so
\begin{equation}
S_N>\sum_{n=1}^N n^2=\frac{N(N+1)(2N+1)}{6}\longrightarrow\infty .
\end{equation}
This holds at every temperature. High levels crowd towards the band edge, where their Boltzmann factor tends to 1 while their number grows as $n^2$.

To see what must be removed, define
\begin{equation}
w(x)=e^x-1-x=\sum_{k=2}^{\infty}\frac{x^k}{k!}
\end{equation}
and insert $e^{b/n^2}=1+b/n^2+w(b/n^2)$:
\begin{equation}
S_N=\frac{N(N+1)(2N+1)}{6}+bN+\sum_{n=1}^N n^2w(b/n^2).
\label{split}
\end{equation}
Removing the 1 from each exponential cancels the cubic term, but $bN$ remains. At $b=1.2$, doubling the cutoff from $10^5$ to $2\times10^5$ multiplies the bare sum by 7.9999 and the once-subtracted sum by 2.0000, as cubic and linear growth require. Two Taylor terms have to go.

\section{Two subtractions: the sum converges}

The Planck-Larkin sum is
\begin{equation}
\sigma_{PL}=\sum_{n=1}^{\infty}n^2\left[e^{b/n^2}-1-\frac{b}{n^2}\right].
\end{equation}
For $x>0$ the series of $w$ has positive terms, so $w(x)>x^2/2$. For an upper bound, take out $x^2/2$ and use $2/(j+2)!\le1/j!$:
\begin{equation}
w(x)=\frac{x^2}{2}\sum_{j=0}^\infty\frac{2x^j}{(j+2)!}\le\frac{x^2}{2}e^x .
\end{equation}
With $x=b/n^2$, each term $n^2w$ lies between $b^2/(2n^2)$ and $b^2e^{b/n^2}/(2n^2)$. Comparing $1/n^2$ with the telescoping terms $1/[n(n+1)]$ and $1/[n(n-1)]$ gives $1/(N+1)<\sum_{n>N}1/n^2<1/N$. The part beyond $N$ therefore obeys
\begin{equation}
\frac{b^2}{2(N+1)}<\sum_{n>N}n^2w(b/n^2)<\frac{b^2e^{b/N^2}}{2N}.
\label{tail}
\end{equation}
The right side tends to zero for every finite $b$, that is, for every $T>0$. This proves convergence.

In the example at 300 K, the sum up to $N=1000$ is 1.5049. The bounds put the missing part near $1.166^2/2000=0.0007$, so $\sigma_{PL}=1.5056$.

All terms are positive, so the sums over $n$ and $k$ may be exchanged:
\begin{equation}
\sigma_{PL}=\sum_{k=2}^\infty\frac{b^k}{k!}\sum_{n=1}^\infty n^{2-2k}
=\sum_{k=2}^\infty\frac{b^k}{k!}\,\zeta(2k-2).
\label{series}
\end{equation}

\textit{Hot limit.} For $b\to0$ the term $k=2$ dominates, and $\zeta(2)=\pi^2/6$ gives $\sigma_{PL}\to\pi^2b^2/12$. Since the other terms are positive, this is also a lower bound at any $b$. At 450 K, where $b=0.778$, it gives 0.50 against the full 0.60.

\textit{Cold limit.} For $n\ge2$ the exponent is at most $b/4$, so the excited levels together contribute at most $(b^2/2)e^{b/4}[\zeta(2)-1]$. Divided by $e^b$ this vanishes as $b\to\infty$, while $w(b)/e^b\to1$. Hence $\sigma_{PL}\to e^b$, the ground-level result.

At 100 K, $b=3.50$ and the two sums are already close: $e^b=33.08$ and $\sigma_{PL}=33.24$. This is not yet the cold limit. The subtraction takes $1+b=4.50$ from the ground term, and the excited levels return 4.66. The agreement to half a per cent is a cancellation near this temperature.

\section{Where the subtracted terms go}

Convergence does not by itself justify the subtraction, since other subtractions would also converge. The reason for this one appears when bound and continuum states are kept together. Consider a case where this can be done completely: the s channel of a bounded potential $V(r)$ that vanishes beyond $r=a$. In this section $\hbar=m=1$, $\beta=1/kT$, $H=-\tfrac12d^2/dr^2+V$, and $u(0)=0$. Assume that no state lies exactly at threshold.

\subsection{Counting states}

Put a wall at large $R$. Outside the potential $u\propto\sin(kr+\delta)$. Without a threshold state the scattering length is finite, so $\tan\delta\to0$ as $k\to0$ and $\delta(0)$ is a multiple of $\pi$. The $i$th positive level then obeys $k_iR+\delta(k_i)-\delta(0)=i\pi$, whereas the free level is $i\pi/R$. Each level is shifted by $-[\delta-\delta(0)]/R$, and levels are spaced by $\pi/R$. With $f=e^{-\beta k^2/2}$, the change of the continuum sum for $R\to\infty$ is
\begin{equation}
-\frac1\pi\int_0^\infty f'(k)[\delta(k)-\delta(0)]dk=\frac1\pi\int_0^\infty f\,\frac{d\delta}{dk}\,dk ,
\end{equation}
because the boundary terms vanish at both ends. Adding the bound levels $E_j$, the trace difference $D=\mathrm{Tr}(e^{-\beta H}-e^{-\beta H_0})$ is
\begin{equation}
D=\sum_je^{-\beta E_j}+\frac1\pi\int_0^\infty\frac{d\delta}{dE}e^{-\beta E}dE .
\label{D}
\end{equation}

\subsection{The first-order part}

Let $u_0=\sin kr$ be the free solution. From $u''+k^2u=2Vu$ and $u_0''+k^2u_0=0$ follows $(u_0u'-u_0'u)'=2Vuu_0$. Integrating from 0 to a point outside $V$ gives $-k\sin\delta=2\int Vuu_0\,dr$. To first order $u=u_0$, so the Born phase is
\begin{equation}
\delta_B(k)=-\frac2k\int_0^aV(r)\sin^2(kr)\,dr .
\end{equation}
The first-order trace is $D_1=-\beta\int V K_0\,dr$, where
\begin{equation}
K_0(r)=\frac{1-e^{-2r^2/\beta}}{\sqrt{2\pi\beta}}
\end{equation}
is the diagonal free kernel with a wall at the origin. It equals the Born contribution: with $dE=k\,dk$ and $\int_0^\infty\sin^2(kr)e^{-\beta k^2/2}dk=\tfrac14\sqrt{2\pi/\beta}\,(1-e^{-2r^2/\beta})$,
\begin{equation}
\frac\beta\pi\int_0^\infty\delta_Be^{-\beta E}dE
=-\frac{2\beta}{\pi}\cdot\frac14\sqrt{\frac{2\pi}{\beta}}\int_0^aV(1-e^{-2r^2/\beta})dr=D_1 .
\end{equation}

\subsection{The remainder at small $\beta$}

In the path-integral form, $V$ enters through its average $\bar V$ along closed paths:
\begin{equation}
D-D_1=\int_0^\infty K_0(r)\left\langle e^{-\beta\bar V}-1+\beta\bar V\right\rangle_r dr .
\end{equation}
The bracket is nonnegative and at most $w(\beta|\bar V|)$. As $w$ is increasing and convex for positive argument, this is at most the path average of $w(\beta|V|)$. Every point of a closed path can serve as its starting point, so
\begin{equation}
0\le D-D_1\le\int_0^aK_0(r)\,w(\beta|V(r)|)\,dr=O(\beta^{3/2}),
\label{bound}
\end{equation}
from $K_0\le(2\pi\beta)^{-1/2}$ and $w=O(\beta^2)$.

Since $D_1=O(\beta^{1/2})$, $D\to0$ as $\beta\to0$. With the convention $\delta(\infty)=0$, equation (\ref{D}) then gives Levinson's theorem, $\delta(0)=\pi N_b$, for $N_b$ bound levels. Integrating (\ref{D}) by parts produces the boundary term $-\delta(0)/\pi=-N_b$:
\begin{equation}
D=\sum_j(e^{-\beta E_j}-1)+\frac\beta\pi\int_0^\infty\delta\,e^{-\beta E}dE .
\end{equation}
This is the first subtraction. Now subtract $D_1$, divide by $\beta$, and let $\beta\to0$. By (\ref{bound}) the left side vanishes, leaving
\begin{equation}
\sum_jE_j=\frac1\pi\int_0^\infty(\delta-\delta_B)\,dE ,
\label{sumrule}
\end{equation}
provided the integral converges. For a square well it does: $\delta-\delta_B$ falls as $k^{-3}$ and $dE=k\,dk$. Writing $e^{-\beta E}=1+(e^{-\beta E}-1)$ under the integral and using (\ref{sumrule}) for the 1,
\begin{equation}
D-D_1=\sum_j\left(e^{-\beta E_j}-1+\beta E_j\right)
+\frac\beta\pi\int_0^\infty(\delta-\delta_B)(e^{-\beta E}-1)dE .
\label{balance}
\end{equation}
Since $E_j<0$, the bound part is $\sum_jw(\beta|E_j|)$, the Planck-Larkin weight. What was subtracted from the bound levels is balanced by continuum terms.

For a well of depth 4 hartree and width 2 bohr, the levels are $-3.120$ and $-0.695$ hartree. Their sum, $-3.8146$, agrees with the phase integral in (\ref{sumrule}). At $\beta=1$ per hartree the bound part is 18.834 and the continuum part 2.866. Together they give 21.699, equal to the value of $D-D_1$ found separately by diagonalization in a box.

The threshold limit shows what the division achieves. As a level rises to $E_j=0$, its Boltzmann weight tends to 1 and is lost abruptly when the level disappears. Its Planck-Larkin weight tends to zero as $\beta^2E_j^2/2$, so the bound sum changes smoothly.

This derivation does not cover a bare Coulomb tail. At large $r$ the first-order term in three dimensions contains $\int r^2(1/r)dr\propto R^2$, the second-order term contains $\int r^2(1/r^2)dr\propto R$, and the third-order term still contains $\int r^2(1/r^3)dr\propto\ln R$. For unit charges of both signs, the divergent parts of the odd-order terms cancel between like and unlike pairs when the system as a whole is neutral. The finite part of the third-order term depends on the reduced mass of the pair and does not cancel. The second-order term has the same sign for every pair and becomes finite only through screening. For donors, $\sigma_{PL}$ is therefore a convergent division of the total into bound and continuum parts, motivated by (\ref{balance}). It is not a unique count of bound electrons.

\section{The gallium nitride case}

The parameters are rough typical values for an n-type GaN drift layer in a vertical power device. The effective Bohr radius is $a^*=2.51$ nm. Doping is fixed while temperature varies:
\begin{center}
\begin{tabular}{ccccc}
$T$ (K) & $e^b$ & $\sigma_{PL}$ & \multicolumn{2}{c}{neutral share of $N_D$ (\%)}\\
 & & & ground only & Planck-Larkin\\
100 & 33.1 & 33.2 & 42.2 & 42.3\\
300 & 3.21 & 1.51 & 2.4 & 1.2\\
450 & 2.18 & 0.60 & 0.93 & 0.26
\end{tabular}
\end{center}
At 300 K the choice halves the neutral share but raises $n$ by only 1.4\%, from $8.76$ to $8.88\times10^{15}\,\mathrm{cm^{-3}}$, because nearly all donors are ionized either way. These densities omit the continuum partner of the bound sum, so they show the effect of the division and are not complete predictions.

One assumption that fails here is that of an isolated, unscreened donor. At 300 K the Debye length of the free electrons is 39 nm, and the sphere available to each donor has radius 29 nm. An orbit of size $n^2a^*$ reaches that radius at $n=3.4$, so the high levels responsible for the divergence do not belong to separate donors.

With a Debye-screened potential, at this fixed screening length, the ground binding falls to 0.88 $Ry^*$ and 18 orbital states are found. The bare sum is now finite, 20.7, but most of it comes from the 1 in each of the 18 exponentials. The Planck-Larkin sum is 0.82, which is 46\% below its unscreened value. The corresponding densities are $7.7\times10^{15}$ and $8.9\times10^{15}\,\mathrm{cm^{-3}}$. Screening thus removes the divergence without settling how near-threshold states should be counted. The omitted continuum partner is not small: summed over all angular momenta, $D-D_1$ for this screened potential is about 6.1, so the continuum part, about 5.3, is more than six times the bound part. The Debye picture is itself marginal here: a sphere of one Debye length holds about two electrons.

The other corrections estimated here change the neutral share less than screening does. Band degeneracy enters at the relative order $n/(2^{3/2}N_c)=0.14\%$. Making the mass 10\% heavier along one axis raises $Ry^*$ by about 3\%, estimated from the mean inverse mass. A weak-coupling polaron estimate raises the mass by about 8\%, if 0.20 is read as the bare band mass. Central-cell shifts of the donor level are not included, nor is the anisotropy of the permittivity: a value near 10.4 along the $c$ axis would lower $Ry^*$ by about 6\% and the Planck-Larkin neutral share from 1.2 to 1.0\%.

Electric field sets a further limit. On the side towards which the field pulls the electron, the potential energy $-e^2/(4\pi\epsilon r)-eFr$, with $\epsilon$ the static permittivity, has its maximum $-2\sqrt{e^3F/4\pi\epsilon}$ where the two terms are equal. Setting this equal to the unshifted level $-Ry^*$ gives a classical estimate of the field that frees the electron:
\begin{equation}
F=\frac{4\pi\epsilon\,(Ry^*)^2}{4e^3}=0.015\ \mathrm{MV/cm}.
\end{equation}
Tunnelling through the barrier empties the donor already at somewhat lower fields. This value is for the ground level. For level $n$ the same estimate gives $F/n^4$, about 940 V/cm for $n=2$ and 185 V/cm for $n=3$, and the excited levels supply 31\% of $\sigma_{PL}$ at 300 K. A GaN layer blocking high voltage carries fields of the order of 1 MV/cm, far above this value. The equilibrium statistics used here are therefore restricted to undepleted material at low field, and remain subject to the limits above. In the neutral part of a conducting drift layer the field is about 70 to 700 V/cm for 100 to 1000 A/cm$^2$ at a mobility of 1000 cm$^2$/Vs. This leaves the ground level bound but can exceed the threshold for levels with $n\ge3$.

\section*{Computed results}
\begin{verbatim}
GaN-like donor: m* = 0.20 m_e, eps = 9.5
ND = 1.0e+16 cm^-3, NA = 1.0e+15 cm^-3
Ry* = 30.15 meV, a* = 2.514 nm
states found for n = 1..3, without spin: 14
growth on doubling cutoff, bare sum: 7.9999
growth on doubling cutoff, one term removed: 2.0000
T = 100 K: b = 3.4989, Nc = 4.320e+17 cm^-3
  sigma: ground only 33.0788, Planck-Larkin 33.2443
  n (cm^-3): ground only 4.7756e+15, PL 4.7675e+15
  neutral share of ND (%): ground only 42.244, PL 42.325
T = 300 K: b = 1.1663, Nc = 2.244e+18 cm^-3
  sigma: ground only 3.2101, Planck-Larkin 1.5056
  n (cm^-3): ground only 8.7557e+15, PL 8.8822e+15
  neutral share of ND (%): ground only 2.443, PL 1.178
T = 450 K: b = 0.7775, Nc = 4.123e+18 cm^-3
  sigma: ground only 2.1761, Planck-Larkin 0.6002
  n (cm^-3): ground only 8.9069e+15, PL 8.9739e+15
  neutral share of ND (%): ground only 0.931, PL 0.261
300 K, cutoff N: bare sum, one term removed, PL, n from bare sum
  N = 3: 1.8809e+01, 4.8095e+00, 1.31057, 7.839e+15 cm^-3
  N = 10: 3.9810e+02, 1.3104e+01, 1.44080, 3.477e+15 cm^-3
  N = 100: 3.3847e+05, 1.1813e+02, 1.49884, 2.891e+13 cm^-3
  N = 1000: 3.3383e+08, 1.1678e+03, 1.50492, 3.025e+10 cm^-3
300 K PL terms: n=1 1.0438, n=2 0.1878, n>=3 0.2740
Debye length 39.09 nm, donor sphere radius 28.79 nm
n at which n^2 a* reaches that radius: 3.38
screened ground binding / Ry*: 0.8767
screened orbital states in two boxes: 18, 18
screened sums: bare 20.726, PL 0.8176
n with screened PL sum: 8.9353e+15 cm^-3
n with screened bare sum: 7.7482e+15 cm^-3
band degeneracy correction: 0.140 %
Ry* change, one axis mass 10 % heavier: 3.12 %
polaron: eps_inf = 5.3, LO phonon = 92 meV
polaron coupling 0.454, mass increase 7.6 %
field lowering barrier to donor level: 0.0150 MV/cm
square well: depth 4.0 hartree, width 2.0 bohr, beta 1.0 /hartree
  levels (hartree): -3.11995, -0.69467
  sum of levels -3.8146, from phases -3.8146 hartree
  PL bound part 18.8337, continuum part 2.8656
  their sum 21.6993, box trace 21.6993
\end{verbatim}
